# Why screening by a sheet dipole blue-shifts a polar quantum well: a numerical check

```python
"""Electrostatic blue shift of a polar quantum well.

Result under test: for n electron-hole pairs per area, the self-consistent
subband-edge separation E(n) obeys
  (e^2 n/eps) int D_n^2 dz <= E(n)-E(0) <= (e^2 n/eps) int D_0^2 dz,
where D(z) is the cumulative electron minus hole probability.
The program also tests that E rises with n, and sizes neglected effects.
Internal units: eV, nm, nm^-2. phi is an electron potential energy; holes feel -phi.
The Hartree potential is found from the distance kernel -|z-z'|/2, while
the derived formulas use D.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

# Illustrative parameters for a blue-emitting InGaN/GaN-like well. The offsets
# imply a barrier gap of 3.60 eV, above the 3.4 eV or so of GaN. Offsets of 0.35
# and 0.15 eV would match GaN and raise the shift at 3e12 cm^-2 from 51 to 65 meV.
WIDTH, FIELD = 3.0, 0.15             # nm, V/nm
MASS_E, MASS_H = 0.20, 1.50          # free-electron masses
OFFSET_E, OFFSET_H = 0.50, 0.20      # eV
GAP, EPS_R, TEMP = 2.90, 10.0, 300.0  # eV, relative permittivity, K
PAD, STEP = 6.0, 0.02                # nm
HBAR2 = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
COUPLING = const.e / (const.epsilon_0 * EPS_R) * 1e9  # e^2/eps, eV nm
COULOMB = COUPLING / (4 * np.pi)
KT = const.k * TEMP / const.e
CM2 = 1e-14                         # nm^-2 per cm^-2


def levels(potential, mass, step):
    """Two lowest levels and the normalised ground-state wavefunction."""
    hop = HBAR2 / (2 * mass * step**2)
    energy, vectors = eigh_tridiagonal(
        potential + 2 * hop, -hop * np.ones(len(potential) - 1),
        select="i", select_range=(0, 1))
    return energy, vectors[:, 0] / np.sqrt(step)


def solve_well(density, field=FIELD, width=WIDTH, step=STEP, mass_e=MASS_E):
    """Self-consistent Hartree solution with one occupied subband each."""
    count = round((width + 2 * PAD) / step)
    z = (np.arange(count) + 0.5) * step - PAD
    inside = (z > 0) & (z < width)
    tilt = field * np.clip(z, 0, width)
    pot_e = tilt + np.where(inside, 0, OFFSET_E)
    pot_h = -tilt + np.where(inside, 0, OFFSET_H)
    distance = np.abs(z[:, None] - z)
    phi = np.zeros(count)
    for _ in range(800):
        en_e, psi_e = levels(pot_e + phi, mass_e, step)
        en_h, psi_h = levels(pot_h - phi, MASS_H, step)
        rho_e, rho_h = psi_e**2, psi_h**2
        new = -0.5 * COUPLING * density * step * (distance @ (rho_e - rho_h))
        error = np.max(np.abs(new - phi))
        if error < 1e-9:
            break
        phi += 0.2 * (new - phi)
    assert error < 1e-9, "self-consistency not reached"
    cumulative = np.cumsum(rho_e - rho_h) * step
    return dict(n=density, z=z, h=step, phi=phi, re=rho_e, rh=rho_h,
                D=cumulative, E=GAP + en_e[0] + en_h[0],
                length=np.sum(cumulative**2) * step,
                d=np.sum(z * (rho_h - rho_e)) * step,
                overlap=(np.sum(psi_e * psi_h) * step)**2,
                hole_gap=en_h[1] - en_h[0])


def mean_distance(state, first, second):
    z, h = state["z"], state["h"]
    return first @ np.abs(z[:, None] - z) @ second * h**2


bare = solve_well(0.0)
densities = np.array([1e12, 3e12, 1e13]) * CM2
states = [solve_well(n) for n in densities]
shift = np.array([s["E"] - bare["E"] for s in states])
lower = np.array([COUPLING * s["n"] * s["length"] for s in states])
upper = COUPLING * densities * bare["length"]
sheet = COUPLING * densities * bare["d"]

# Bounds and the trends that accompany screening
assert np.all(lower < shift) and np.all(shift < upper)
assert np.all(upper < sheet)
assert bare["D"].min() > -0.01 and bare["D"].max() < 1
assert np.all(np.diff([bare["d"]] + [s["d"] for s in states]) < 0)
assert np.all(np.diff([bare["overlap"]] + [s["overlap"] for s in states]) > 0)
assert np.all(np.diff(shift / densities) < 0)

# Initial slope from eigenvalues against the cumulative-charge formula
tiny = 1e9 * CM2
slope_zero = (solve_well(tiny)["E"] - bare["E"]) / tiny
assert abs(slope_zero / (COUPLING * bare["length"]) - 1) < 2e-3

# Length identity and potential step across the dipole
dist_eh = mean_distance(bare, bare["re"], bare["rh"])
spread_e = 0.5 * mean_distance(bare, bare["re"], bare["re"])
spread_h = 0.5 * mean_distance(bare, bare["rh"], bare["rh"])
assert abs(dist_eh - spread_e - spread_h - bare["length"]) < 1e-6
mid = states[1]
phi_step = mid["phi"][0] - mid["phi"][-1]
assert abs(phi_step / (COUPLING * mid["n"] * mid["d"]) - 1) < 1e-3

# Energy-per-pair derivative and the positive-slope identity
delta = 1e11 * CM2
minus, plus = solve_well(mid["n"] - delta), solve_well(mid["n"] + delta)


def pair_energy(state):
    return state["E"] - 0.5 * COUPLING * state["n"] * state["length"]


pair_slope = (pair_energy(plus) - pair_energy(minus)) / (2 * delta)
assert abs(pair_slope / (0.5 * COUPLING * mid["length"]) - 1) < 3e-3
slope_mid = (plus["E"] - minus["E"]) / (2 * delta)
g = (plus["phi"] - minus["phi"]) / (2 * delta)
field_part = np.sum(np.diff(g)**2) / STEP / COUPLING
move_e = -mid["n"] * np.sum((plus["re"] - minus["re"]) * g) * STEP / (2 * delta)
move_h = mid["n"] * np.sum((plus["rh"] - minus["rh"]) * g) * STEP / (2 * delta)
assert min(field_part, move_e, move_h) > 0
assert abs((field_part + move_e + move_h) / slope_mid - 1) < 3e-3

# Field-free control, thin-sheet trend, and grid convergence
flat_bare, flat = solve_well(0.0, field=0.0), solve_well(mid["n"], field=0.0)
flat_shift = flat["E"] - flat_bare["E"]
assert 0 < flat_shift < 0.2 * shift[1]
wide = solve_well(0.0, width=12.0)
assert bare["length"] / bare["d"] < wide["length"] / wide["d"] < 1
assert abs(mean_distance(wide, wide["re"], wide["rh"]) / wide["d"] - 1) < 1e-3
fine_shift = (solve_well(mid["n"], step=STEP / 2)["E"]
              - solve_well(0.0, step=STEP / 2)["E"])
assert abs(fine_shift / shift[1] - 1) < 5e-3

# Periodic wells: Fourier Poisson solution against the finite-period formula
period = len(bare["z"]) * STEP
sigma = bare["re"] - bare["rh"]
wave = 2 * np.pi * np.fft.fftfreq(len(sigma), STEP)
sigma_k = np.fft.fft(sigma)
phi_k = np.zeros_like(sigma_k)
phi_k[1:] = COUPLING * mid["n"] * sigma_k[1:] / wave[1:]**2
periodic = np.sum(np.fft.ifft(phi_k).real * sigma) * STEP
period_loss = COUPLING * mid["n"] * bare["d"]**2 / period
assert abs(periodic / (upper[1] - period_loss) - 1) < 3e-3

# Neglected many-body and thermal effects
q = 40 * np.linspace(0, 1, 401)**2


def form_factor(state, first, second):
    """In-plane Coulomb form factor, using 0.1 nm bins across the well."""
    z = state["z"].reshape(-1, 5).mean(axis=1)
    a = (state[first] * state["h"]).reshape(-1, 5).sum(axis=1)
    b = (state[second] * state["h"]).reshape(-1, 5).sum(axis=1)
    distance = np.abs(z[:, None] - z)
    return np.array([a @ np.exp(-k * distance) @ b for k in q])


def occupation(k, density, mass, kt):
    fill = density * np.pi * HBAR2 / (mass * kt)
    mu = np.log(np.expm1(fill))
    argument = HBAR2 * k**2 / (2 * mass * kt) - mu
    return 1 / (np.exp(np.clip(argument, -600, 600)) + 1)


def exchange(density, mass, form, kt=KT):
    return COULOMB * trapezoid(occupation(q, density, mass, kt) * form, q)


reduced_mass = MASS_E * MASS_H / (MASS_E + MASS_H)


def exciton_binding(form):
    def energy(radius):
        cloud = (1 + (q * radius / 2)**2)**-1.5
        return (HBAR2 / (2 * reduced_mass * radius**2)
                - COULOMB * trapezoid(form * cloud, q))
    return -minimize_scalar(energy, bounds=(0.5, 30), method="bounded").fun


def mean_pair_energy(density):
    k = np.linspace(0, 8, 8001)
    weight = (k * occupation(k, density, MASS_E, KT)
              * occupation(k, density, MASS_H, KT))
    return trapezoid(weight * HBAR2 * k**2 / (2 * reduced_mass), k) / trapezoid(weight, k)


ideal = np.ones_like(q)
ideal_binding = 2 * reduced_mass * COULOMB**2 / HBAR2
assert abs(exciton_binding(ideal) / ideal_binding - 1) < 5e-3
cold_exchange = exchange(mid["n"], MASS_E, ideal, KT / 15)
assert abs(cold_exchange / (COULOMB * np.sqrt(2 * np.pi * mid["n"])) - 1) < 0.01
assert abs(mean_pair_energy(1e8 * CM2) / KT - 1) < 1e-3
exchange_red = np.array([
    exchange(s["n"], MASS_E, form_factor(s, "re", "re"))
    + exchange(s["n"], MASS_H, form_factor(s, "rh", "rh")) for s in states])
binding = exciton_binding(form_factor(bare, "re", "rh"))
filling = np.array([mean_pair_energy(n) - KT for n in densities])
heavy_shift = (solve_well(mid["n"], mass_e=1.1 * MASS_E)["E"]
               - solve_well(0.0, mass_e=1.1 * MASS_E)["E"])
HC = const.h * const.c / const.e * 1e9


def row(label, values, digits=1):
    print(label + ": " + ", ".join(f"{v:.{digits}f}" for v in values))


print(f"Well width: {WIDTH:.1f} nm; built-in field: {FIELD*10:.2f} MV/cm")
print(f"Electron, hole mass: {MASS_E:.2f}, {MASS_H:.2f} m0")
print(f"Electron, hole barrier offset: {OFFSET_E:.2f}, {OFFSET_H:.2f} eV")
print(f"Well gap: {GAP:.2f} eV; relative permittivity: {EPS_R:.1f}")
print(f"Temperature: {TEMP:.0f} K; thermal energy: {KT*1000:.1f} meV")
print(f"Built-in energy drop across well: {FIELD*WIDTH*1000:.0f} meV")
print(f"Density with e*n/eps equal to built-in field: {FIELD/COUPLING/CM2:.2e} cm^-2")
print("Empty-well limit")
print(f"Subband-edge separation: {bare['E']:.4f} eV")
print(f"Same separation without built-in field: {flat_bare['E']:.4f} eV")
print(f"Centroid separation d: {bare['d']:.3f} nm")
print(f"Effective length int D^2: {bare['length']:.3f} nm")
print(f"Mean electron-hole distance: {dist_eh:.3f} nm")
print(f"Half mean electron-electron distance: {spread_e:.3f} nm")
print(f"Half mean hole-hole distance: {spread_h:.3f} nm")
print(f"Smallest, largest D: {bare['D'].min():.5f}, {bare['D'].max():.3f}")
print(f"Squared overlap: {bare['overlap']:.3f}")
print(f"Initial slope: {slope_zero*10:.2f} meV per 1e12 cm^-2")
print(f"Length/d in 3 nm and 12 nm wells: {bare['length']/bare['d']:.3f}, {wide['length']/wide['d']:.3f}")
print("Three entries below follow the density order")
row("Density (1e12 cm^-2)", densities / CM2 / 1e12)
row("Full-sheet field e*n/eps (MV/cm)", COUPLING * densities * 10, 3)
row("Self-consistent blue shift (meV)", shift * 1000)
row("Lower bound (meV)", lower * 1000)
row("Upper bound (meV)", upper * 1000)
row("Sheet estimate with empty-well d (meV)", sheet * 1000)
row("Centroid separation (nm)", [s["d"] for s in states], 3)
row("Effective length (nm)", [s["length"] for s in states], 3)
row("Squared overlap", [s["overlap"] for s in states], 3)
row("Smallest remaining well field (MV/cm)",
    [10 * (FIELD - COUPLING * s["n"] * s["D"].max()) for s in states], 3)
row("Subband-edge separation (eV)", [s["E"] for s in states], 4)
print(f"Edge wavelength, empty-well limit: {HC/bare['E']:.1f} nm")
row("Edge wavelength (nm)", [HC / s["E"] for s in states])
print("Checks at 3e12 cm^-2")
print(f"Potential-energy step across dipole: {phi_step*1000:.1f} meV")
print(f"Local shift slope: {slope_mid*10:.2f} meV per 1e12 cm^-2")
print(f"Slope, field part: {field_part*10:.2f} meV per 1e12 cm^-2")
print(f"Slope, electron, hole motion: {move_e*10:.2f}, {move_h*10:.2f} meV per 1e12 cm^-2")
print(f"Field-free-well shift: {flat_shift*1000:.2f} meV")
print(f"Shift with half grid step: {fine_shift*1000:.2f} meV")
print("Neglected effects")
row("Unscreened exchange red shift at k=0 (meV)", exchange_red * 1000)
row("Band-filling blue shift of mean energy (meV)", filling * 1000)
row("Spacing to next hole state, in well or barrier (meV)", [s["hole_gap"] * 1000 for s in states])
print(f"Empty-well variational exciton binding: {binding*1000:.1f} meV")
print(f"Finite-period reduction, P={period:.0f} nm, 3e12 cm^-2: {period_loss*1000:.1f} meV")
print(f"Shift at 3e12 cm^-2, electron mass up 10%: {heavy_shift*1000:.1f} meV")
print("all assertions hold")
```

Running it gives:

```
Well width: 3.0 nm; built-in field: 1.50 MV/cm
Electron, hole mass: 0.20, 1.50 m0
Electron, hole barrier offset: 0.50, 0.20 eV
Well gap: 2.90 eV; relative permittivity: 10.0
Temperature: 300 K; thermal energy: 25.9 meV
Built-in energy drop across well: 450 meV
Density with e*n/eps equal to built-in field: 8.29e+12 cm^-2
Empty-well limit
Subband-edge separation: 2.8637 eV
Same separation without built-in field: 3.0206 eV
Centroid separation d: 1.785 nm
Effective length int D^2: 1.096 nm
Mean electron-hole distance: 1.806 nm
Half mean electron-electron distance: 0.449 nm
Half mean hole-hole distance: 0.261 nm
Smallest, largest D: 0.00000, 0.847
Squared overlap: 0.146
Initial slope: 19.83 meV per 1e12 cm^-2
Length/d in 3 nm and 12 nm wells: 0.614, 0.932
Three entries below follow the density order
Density (1e12 cm^-2): 1.0, 3.0, 10.0
Full-sheet field e*n/eps (MV/cm): 0.181, 0.543, 1.810
Self-consistent blue shift (meV): 18.9, 51.1, 115.5
Lower bound (meV): 18.6, 48.4, 90.6
Upper bound (meV): 19.8, 59.5, 198.3
Sheet estimate with empty-well d (meV): 32.3, 96.9, 323.0
Centroid separation (nm): 1.716, 1.580, 1.155
Effective length (nm): 1.027, 0.892, 0.501
Squared overlap: 0.173, 0.237, 0.501
Smallest remaining well field (MV/cm): 1.350, 1.076, 0.414
Subband-edge separation (eV): 2.8826, 2.9148, 2.9792
Edge wavelength, empty-well limit: 433.0 nm
Edge wavelength (nm): 430.1, 425.4, 416.2
Checks at 3e12 cm^-2
Potential-energy step across dipole: 85.7 meV
Local shift slope: 14.34 meV per 1e12 cm^-2
Slope, field part: 12.76 meV per 1e12 cm^-2
Slope, electron, hole motion: 0.82, 0.76 meV per 1e12 cm^-2
Field-free-well shift: 0.17 meV
Shift with half grid step: 51.14 meV
Neglected effects
Unscreened exchange red shift at k=0 (meV): 22.7, 58.4, 132.3
Band-filling blue shift of mean energy (meV): 3.3, 10.8, 44.2
Spacing to next hole state, in well or barrier (meV): 77.6, 84.9, 75.9
Empty-well variational exciton binding: 29.0 meV
Finite-period reduction, P=15 nm, 3e12 cm^-2: 11.5 meV
Shift at 3e12 cm^-2, electron mass up 10%: 51.8 meV
all assertions hold
```
